**Fröhlich phonon emission: threshold, rate and corrections**

The program examines the zero-temperature golden-rule rate $W=2\alpha\omega\sqrt{\hbar\omega/E}\,\operatorname{arcosh}\sqrt{E/\hbar\omega}$ for $E>\hbar\omega$, and zero otherwise. Here $E$ is the electron's kinetic energy, $\hbar\omega$ the phonon quantum and $\alpha$ the Fröhlich coupling. Sums over phonon wave vectors, with a narrow Gaussian in place of the delta function, are asserted to agree with the rate above threshold and to vanish at $0.8\,\hbar\omega$. Further assertions cover the square-root onset, the median phonon wave number, the maximum, thermal absorption, the static interaction, the second-order level shift and the rate in a nonparabolic band. For a 100 meV electron with rough GaAs parameters, the output gives a rate of $5.16\times10^{12}\ \mathrm{s^{-1}}$ and a mean path of 140 nm. Two emissions leave this electron at 28 meV, below the threshold. With rough PMMA-like parameters the nominal linewidth at the maximum exceeds one phonon quantum, so the golden-rule rate is not reliable there. This does not smear the threshold: at zero temperature, emission into the single branch stays forbidden below one phonon quantum above the shifted band minimum, but the onset moves in bare kinetic energy.

## Numerical verification

```python
"""Zero-temperature emission of one dispersionless Frohlich phonon branch.

Result under test, for kinetic energy E and phonon quantum hw = hbar*omega:
    W(E) = 0                                                  for E <= hw
    W(E) = 2 alpha omega sqrt(hw/E) arccosh(sqrt(E/hw))       for E > hw
alpha: Frohlich coupling; inv_eps = 1/eps_inf - 1/eps_static.
The band is E = b k^2 with b = hbar^2/(2m), unless stated otherwise.
Internal units: eV, nm, s. Direct sums use the dielectric matrix element
|M_q|^2 = e^2 hw inv_eps/(2 eps0 V q^2) and never use alpha.
"""
from collections import namedtuple
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

HBAR = sc.hbar / sc.e
KB = sc.k / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
FREE_B = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
Material = namedtuple("Material", "hw mass eps_inf eps_static")


def band_b(mat):
    return FREE_B / mat.mass


def inv_eps(mat):
    return 1 / mat.eps_inf - 1 / mat.eps_static


def coupling_strength(mat):
    """V q^2 |M_q|^2 in eV^2 nm."""
    return 2 * np.pi * COULOMB * mat.hw * inv_eps(mat)


def alpha_of(mat):
    return COULOMB * inv_eps(mat) / (2 * np.sqrt(band_b(mat) * mat.hw))


def emission(energy, mat):
    if energy <= mat.hw:
        return 0.0
    x = energy / mat.hw
    return 2 * alpha_of(mat) * mat.hw / HBAR * np.arccosh(np.sqrt(x)) / np.sqrt(x)


def absorption_per_phonon(energy, mat):
    x = energy / mat.hw
    return 2 * alpha_of(mat) * mat.hw / HBAR * np.arcsinh(np.sqrt(x)) / np.sqrt(x)


def summed_rate(energy, mat, width, sign=1, power=2, q_top=None):
    """Golden-rule sum over q with a Gaussian in place of the delta function.

    sign = +1: emission; -1: absorption with one phonon per mode.
    power: |M_q|^2 falls as q**(-power).
    The angular integral of the Gaussian is written with error functions.
    """
    b = band_b(mat)
    k = np.sqrt(energy / b)
    if q_top is None:
        q_top = 1.3 * (k + np.sqrt((energy + mat.hw) / b))
    count = 100000
    step = q_top / count
    q = (np.arange(count) + 0.5) * step
    offset = b * q**2 + sign * mat.hw
    reach = 2 * b * k * q
    scale = np.sqrt(2) * width
    angular = (erf((reach - offset) / scale)
               - erf((-reach - offset) / scale)) / (2 * reach)
    integral = np.sum(q**(2 - power) * angular) * step
    return coupling_strength(mat) * integral / (2 * np.pi * HBAR)


def nonparabolic_rate(energy, mat, a):
    """Band E(1 + aE) = b k^2, unchanged cell-function overlap."""
    b = band_b(mat)
    final = energy - mat.hw
    k = np.sqrt(energy * (1 + a * energy) / b)
    kf = np.sqrt(final * (1 + a * final) / b)
    front = COULOMB * mat.hw / HBAR * inv_eps(mat)
    return front * (1 + 2 * a * final) / (2 * b * k) * np.log((k + kf) / (k - kf))


def nonparabolic_sum(energy, mat, a, width):
    """Sum over final wave vectors on a radial and angular grid."""
    b = band_b(mat)
    k = np.sqrt(energy * (1 + a * energy) / b)
    count = 4000
    step = k / count
    kf = (np.arange(count) + 0.5) * step
    final = (-1 + np.sqrt(1 + 4 * a * b * kf**2)) / (2 * a)
    gauss = np.exp(-0.5 * ((energy - mat.hw - final) / width)**2)
    gauss /= width * np.sqrt(2 * np.pi)
    mu, weight = np.polynomial.legendre.leggauss(200)
    q2 = k**2 + kf[:, None]**2 - 2 * k * kf[:, None] * mu
    angular = (1 / q2) @ weight
    total = np.sum(kf**2 * gauss * angular) * step
    return coupling_strength(mat) * total / (2 * np.pi * HBAR)


def level_shift_sum(energy, mat):
    """Second-order energy shift, summed over virtual phonons, E < hw."""
    b = band_b(mat)
    k = np.sqrt(energy / b)
    k_unit = np.sqrt(mat.hw / b)

    def integrand(t):
        q = k_unit * t
        ratio = 2 * b * k * q / (b * q**2 + mat.hw)
        return k_unit * np.arctanh(ratio) / (b * k * q)

    total = quad(integrand, 0, 1, limit=200)[0]
    total += quad(integrand, 1, np.inf, limit=200)[0]
    return -coupling_strength(mat) * total / (4 * np.pi**2)


# Rough typical GaAs parameters, followed by the chosen electron energy.
gaas = Material(hw=0.036, mass=0.067, eps_inf=10.9, eps_static=12.9)
energy = 0.100
hw = gaas.hw
b = band_b(gaas)
alpha = alpha_of(gaas)

# A linearly driven oscillator is lowered by g^2/hw.
g = 0.3
levels = np.arange(50)
ladder = np.diag(np.sqrt(levels[1:]), 1)
oscillator = np.diag(levels.astype(float)) + g * (ladder + ladder.T)
assert abs(np.linalg.eigvalsh(oscillator)[0] + g**2) < 1e-10

# Static exchange changes the Coulomb energy from eps_inf to eps_static.
distance = 1.7
radial = float(mp.quadosc(lambda q: mp.sinc(q * distance),
                          [0, mp.inf], omega=distance))
exchange = -2 * coupling_strength(gaas) / hw * radial / (2 * np.pi**2)
needed = COULOMB / distance * (1 / gaas.eps_static - 1 / gaas.eps_inf)
assert abs(exchange / needed - 1) < 1e-8

# Emission: absent below threshold, closed form above it.
width = 0.002 * hw
below = summed_rate(0.8 * hw, gaas, width)
assert below < 1e-10 * emission(energy, gaas)
for trial in (1.2 * hw, 2 * hw, energy, 6 * hw):
    assert abs(summed_rate(trial, gaas, width) / emission(trial, gaas) - 1) < 5e-4

# Square-root onset for Frohlich coupling and for a constant coupling.
slopes = []
for power in (2, 0):
    near = [summed_rate(x * hw, gaas, 5e-4 * hw, power=power) for x in (1.01, 1.02)]
    slopes.append(np.log(near[1] / near[0]) / np.log(2))
    assert abs(slopes[-1] - 0.5) < 0.015
onset_sum = summed_rate(1.01 * hw, gaas, 5e-4 * hw)
assert abs(onset_sum / (2 * alpha * hw / HBAR * np.sqrt(0.01)) - 1) < 0.01

# Half of all emissions have q below the threshold wave number.
k_threshold = np.sqrt(hw / b)
direct = summed_rate(energy, gaas, width)
half = summed_rate(energy, gaas, width, q_top=k_threshold) / direct
assert abs(half - 0.5) < 5e-4

# The maximum obeys y tanh(y) = 1, with E/hw = cosh(y)^2.
y_peak = brentq(lambda y: y * np.tanh(y) - 1, 0.5, 2)
x_peak = np.cosh(y_peak)**2
search = minimize_scalar(lambda x: -summed_rate(x * hw, gaas, 0.005 * hw) * HBAR / hw,
                         bounds=(2, 5), method="bounded", options={"xatol": 1e-4})
assert abs(search.x - x_peak) < 0.01
peak = emission(x_peak * hw, gaas)
assert abs(-search.fun * hw / HBAR / peak - 1) < 5e-4

# Absorption is allowed on both sides of the emission threshold.
for trial in (0.3 * hw, 0.8 * hw, energy):
    computed = summed_rate(trial, gaas, width, sign=-1)
    assert abs(computed / absorption_per_phonon(trial, gaas) - 1) < 5e-4

# Second-order level shift below threshold.
for x in (0.01, 0.5, 0.95):
    formula = -alpha * hw * np.arcsin(np.sqrt(x)) / np.sqrt(x)
    assert abs(level_shift_sum(x * hw, gaas) / formula - 1) < 1e-6

# Nonparabolic band, rough typical coefficient in 1/eV.
a_band = 0.6
np_rate = nonparabolic_rate(energy, gaas, a_band)
np_direct = nonparabolic_sum(energy, gaas, a_band, 0.0005)
assert abs(np_direct / np_rate - 1) < 1e-3

k = np.sqrt(energy / b)
kf = np.sqrt((energy - hw) / b)
rate = emission(energy, gaas)
speed = 2 * np.sqrt(b * energy) / HBAR
path = speed / rate

print(f"GaAs inputs: phonon quantum {hw*1e3:.1f} meV, mass {gaas.mass:.3f} m_e")
print(f"GaAs inputs: eps_inf {gaas.eps_inf:.1f}, eps_static {gaas.eps_static:.1f}")
print(f"Electron energy: {energy*1e3:.1f} meV; E/hw = {energy/hw:.4f}")
print(f"1/eps_inf - 1/eps_static: {inv_eps(gaas):.6f}")
print(f"Frohlich alpha: {alpha:.5f}")
print(f"Phonon angular frequency: {hw/HBAR:.4e} 1/s")
print(f"Threshold wave number (also median q): {k_threshold:.4f} 1/nm")
print(f"Initial and final wave numbers: {k:.4f}, {kf:.4f} 1/nm")
print(f"Smallest and largest emitted q: {k-kf:.4f}, {k+kf:.4f} 1/nm")
print(f"Fraction with q below threshold wave number: {half:.5f}")
print(f"Emission rate, closed form: {rate:.4e} 1/s")
print(f"Emission rate, direct sum: {direct:.4e} 1/s")
print(f"Direct sum at 0.8 hw: {below:.2e} 1/s")
print(f"Onset exponents, Frohlich and constant coupling: {slopes[0]:.4f}, {slopes[1]:.4f}")
print(f"Rate at 1.01 hw: {emission(1.01*hw, gaas):.4e} 1/s")
print(f"Peak: y = {y_peak:.5f}, E/hw = {x_peak:.4f}, E = {x_peak*hw*1e3:.2f} meV")
print(f"Peak rate: {peak:.4e} 1/s = {peak*HBAR/(alpha*hw):.4f} alpha omega")
print(f"Electron speed: {speed*1e-9:.4e} m/s")
print(f"Mean time and path before emission: {1e12/rate:.4f} ps, {path:.1f} nm")

current = energy
elapsed = 0.0
while current > hw:
    wait = 1 / emission(current, gaas)
    elapsed += wait
    print(f"Cascade: {current*1e3:.1f} -> {(current-hw)*1e3:.1f} meV, "
          f"mean wait {wait*1e12:.4f} ps")
    current -= hw
print(f"Cascade end: {current*1e3:.1f} meV; total mean time {elapsed*1e12:.4f} ps")

for temperature in (77, 300):
    occupation = 1 / np.expm1(hw / (KB * temperature))
    emitted = (1 + occupation) * rate
    absorbed = occupation * absorption_per_phonon(energy, gaas)
    residual = occupation * absorption_per_phonon(current, gaas)
    print(f"At {temperature} K: phonon occupation {occupation:.5f}")
    print(f"  at {energy*1e3:.0f} meV: emission {emitted:.3e}, absorption {absorbed:.3e} 1/s")
    print(f"  at {current*1e3:.0f} meV: absorption {residual:.3e} 1/s")

print(f"Nonparabolic coefficient: {a_band:.2f} 1/eV")
print(f"Nonparabolic rate, cell overlap unchanged: {np_rate:.4e} 1/s; change {100*(np_rate/rate-1):.2f} %")
print(f"Level shift at k = 0: {-alpha*hw*1e3:.3f} meV")
print(f"Estimated bare-threshold displacement: {alpha*(np.pi/2-1)*hw*1e3:.3f} meV")
print(f"Excess energy equal to near-threshold linewidth, 4 alpha^2 hw: {4*alpha**2*hw*1e3:.3f} meV")
print(f"Linewidth hbar W at {energy*1e3:.0f} meV: {HBAR*rate*1e3:.3f} meV")

# Rough sizes of phonon dispersion, band filling, field and next valley.
lattice = 0.565
edge_drop = 0.006
zone_fraction = k_threshold * lattice / (2 * np.pi)
drop = edge_drop * np.sin(np.pi * zone_fraction / 2)**2
density_cm3 = 1e16
fermi = b * (3 * np.pi**2 * density_cm3 * 1e-21)**(2 / 3)
field_mv_cm = 0.001
field = field_mv_cm * 0.1
field_blur = (b * field**2)**(1 / 3)
valley = 0.29
print(f"Dispersion inputs: lattice {lattice:.3f} nm, zone-edge drop {edge_drop*1e3:.1f} meV")
print(f"Threshold q / zone-edge q: {zone_fraction:.4f}; phonon drop {drop*1e3:.4f} meV")
print(f"Band filling at {density_cm3:.0e} cm^-3: Fermi energy {fermi*1e3:.3f} meV")
print(f"Field {field_mv_cm:.3f} MV/cm: threshold blur scale for motion across the field {field_blur*1e3:.3f} meV")
print(f"Energy gain against the field direction over one mean path: {field*path*1e3:.2f} meV")
print(f"Next valley (rough): {valley*1e3:.0f} meV; margin {(valley-energy)*1e3:.0f} meV")

# Rough PMMA-like parameters; eps_static excludes slow dipole relaxation.
polymer = Material(hw=0.100, mass=1.0, eps_inf=2.2, eps_static=2.6)
p_alpha = alpha_of(polymer)
p_energy = x_peak * polymer.hw
p_rate = emission(p_energy, polymer)
p_k = np.sqrt(p_energy / band_b(polymer))
p_path = 2 * np.sqrt(band_b(polymer) * p_energy) / HBAR / p_rate
print(f"PMMA-like inputs: quantum {polymer.hw*1e3:.0f} meV, mass {polymer.mass:.1f} m_e")
print(f"PMMA-like inputs: eps_inf {polymer.eps_inf:.1f}, eps_static {polymer.eps_static:.1f}")
print(f"PMMA-like alpha: {p_alpha:.4f}; peak energy {p_energy*1e3:.1f} meV")
print(f"PMMA-like peak rate: {p_rate:.3e} 1/s; linewidth/quantum {HBAR*p_rate/polymer.hw:.3f}")
print(f"PMMA-like nominal path: {p_path:.2f} nm; wave number times path {p_k*p_path:.2f}")
print(f"PMMA-like 4 alpha^2 (near-threshold formula fails here): {4*p_alpha**2:.2f} phonon quanta")
print("OK")
```

Output:

```
GaAs inputs: phonon quantum 36.0 meV, mass 0.067 m_e
GaAs inputs: eps_inf 10.9, eps_static 12.9
Electron energy: 100.0 meV; E/hw = 2.7778
1/eps_inf - 1/eps_static: 0.014224
Frohlich alpha: 0.07157
Phonon angular frequency: 5.4694e+13 1/s
Threshold wave number (also median q): 0.2516 1/nm
Initial and final wave numbers: 0.4193, 0.3355 1/nm
Smallest and largest emitted q: 0.0839, 0.7548 1/nm
Fraction with q below threshold wave number: 0.50000
Emission rate, closed form: 5.1609e+12 1/s
Emission rate, direct sum: 5.1609e+12 1/s
Direct sum at 0.8 hw: 0.00e+00 1/s
Onset exponents, Frohlich and constant coupling: 0.4909, 0.5003
Rate at 1.01 hw: 7.7776e+11 1/s
Peak: y = 1.19968, E/hw = 3.2767, E = 117.96 meV
Peak rate: 5.1889e+12 1/s = 1.3255 alpha omega
Electron speed: 7.2458e+05 m/s
Mean time and path before emission: 0.1938 ps, 140.4 nm
Cascade: 100.0 -> 64.0 meV, mean wait 0.1938 ps
Cascade: 64.0 -> 28.0 meV, mean wait 0.2141 ps
Cascade end: 28.0 meV; total mean time 0.4079 ps
At 77 K: phonon occupation 0.00442
  at 100 meV: emission 5.184e+12, absorption 2.667e+10 1/s
  at 28 meV: absorption 3.123e+10 1/s
At 300 K: phonon occupation 0.33057
  at 100 meV: emission 6.867e+12, absorption 1.994e+12 1/s
  at 28 meV: absorption 2.334e+12 1/s
Nonparabolic coefficient: 0.60 1/eV
Nonparabolic rate, cell overlap unchanged: 5.2878e+12 1/s; change 2.46 %
Level shift at k = 0: -2.577 meV
Estimated bare-threshold displacement: 1.471 meV
Excess energy equal to near-threshold linewidth, 4 alpha^2 hw: 0.738 meV
Linewidth hbar W at 100 meV: 3.397 meV
Dispersion inputs: lattice 0.565 nm, zone-edge drop 6.0 meV
Threshold q / zone-edge q: 0.0226; phonon drop 0.0076 meV
Band filling at 1e+16 cm^-3: Fermi energy 2.526 meV
Field 0.001 MV/cm: threshold blur scale for motion across the field 1.785 meV
Energy gain against the field direction over one mean path: 14.04 meV
Next valley (rough): 290 meV; margin 190 meV
PMMA-like inputs: quantum 100 meV, mass 1.0 m_e
PMMA-like inputs: eps_inf 2.2, eps_static 2.6
PMMA-like alpha: 0.8157; peak energy 327.7 meV
PMMA-like peak rate: 1.643e+14 1/s; linewidth/quantum 1.081
PMMA-like nominal path: 2.07 nm; wave number times path 6.06
PMMA-like 4 alpha^2 (near-threshold formula fails here): 2.66 phonon quanta
OK
```
